# Why drifting electrons damp or amplify sound in a piezoelectric crystal: a numerical check

```python
"""Electron damping and gain of a weakly piezoelectric sound wave.

Result under test (amplitude loss per length, first order in K2):
  alpha = (K2/2)(w/v0) * r*g / (g^2 + (r + d)^2)
w: angular frequency; v0: sound speed at constant field;
K2 = e^2/(c*eps): coupling; r = sigma/(eps*w); g = 1 - v_drift/v0;
d = w*D/v0^2: diffusion parameter (zero in the basic model).
Negative alpha means gain. Waves vary as exp(i(kx - wt)).
Scaled tests use c = mass density = eps = v0 = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar


def loss_formula(K2, r, drift=0.0, d=0.0):
    """Loss in units of w/v0."""
    g = 1 - drift
    return 0.5 * K2 * r * g / (g**2 + (r + d)**2)


def wave_number(K2, r, drift=0.0, d=0.0, w=1.0, guess=1.0):
    """Root k nearest guess, from first-order field equations in x.

    State: displacement, stress, electric displacement, space charge.
    """
    e = np.sqrt(K2)
    h = 1 + K2
    A = np.array([[0, 1 / h, e / h, 0],
                  [-w**2, 0, 0, 0],
                  [0, 0, 0, 1],
                  [0, -r * e / h, r / h - 1j * w, drift]], dtype=complex)
    B = np.diag([1, 1, 1, d]).astype(complex)
    inverse_roots = np.linalg.eigvals(np.linalg.solve(A, B))
    target = 1 / (1j * guess)
    chosen = inverse_roots[np.argmin(abs(inverse_roots - target))]
    return 1 / (1j * chosen)


def exact_loss(K2, r, drift=0.0, d=0.0):
    return wave_number(K2, r, drift, d).imag


def best_ratio(K2, drift=0.0, d=0.0):
    """Conductivity ratio r that gives the greatest |loss|."""
    fit = minimize_scalar(
        lambda s: -abs(exact_loss(K2, np.exp(s), drift, d)) / K2,
        bounds=(-3, 3), method="bounded", options={"xatol": 1e-7})
    return np.exp(fit.x)


def simulate(K2, r, drift):
    """Electron and elastic equations on a periodic line.

    The electron equation is nonlinear, but the starting wave is so weak
    that the run tests only the linear regime.
    """
    n = 9
    x = 2 * np.pi * np.arange(n) / n
    modes = np.fft.fftfreq(n, 1 / n)
    inverse = np.zeros(n, dtype=complex)
    inverse[1:] = 1 / (1j * modes[1:])
    F = np.fft.fft(np.eye(n), axis=0)
    diff = np.fft.ifft(1j * modes[:, None] * F, axis=0).real
    integ = np.fft.ifft(inverse[:, None] * F, axis=0).real
    e = np.sqrt(K2)
    dc_field = -drift          # electron mobility 1, density r

    def rhs(y):
        u, v, rho = y
        strain = diff @ u
        field = integ @ rho - e * strain
        current = (r - rho) * (dc_field + field)
        return np.array([v, diff @ (strain - e * field),
                         -diff @ current])

    y = 1e-5 * np.array([np.cos(x), np.sin(x), 0 * x])
    per_cycle, cycles, start = 80, 20, 8
    dt = 2 * np.pi / per_cycle

    def forward_amplitude(y):
        return abs(np.fft.fft(y[1])[1] - 1j * np.fft.fft(y[0])[1])

    for step in range(per_cycle * cycles):
        if step == per_cycle * start:
            first = forward_amplitude(y)
        a = rhs(y)
        b = rhs(y + dt / 2 * a)
        c = rhs(y + dt / 2 * b)
        y = y + dt / 6 * (a + 2 * b + 2 * c + rhs(y + dt * c))
    span = 2 * np.pi * (cycles - start)
    rate = -np.log(forward_amplitude(y) / first) / span
    u, v, rho = y
    strain = diff @ u
    field = integ @ rho - e * strain
    return dict(rate=rate, force=np.mean(rho * field),
                heat=r * np.mean(field**2), energy=np.mean(v**2),
                phase=np.corrcoef(rho, field)[0, 1],
                screen=np.std(field) / (e * np.std(strain)))


# --- Tests by space-time simulation (errors of order K2 are expected) ---
K2_sim = 0.005
sim_report = []
for r, drift in [(1, 0), (3, 0), (1, 2), (0.5, 1.5)]:
    s = simulate(K2_sim, r, drift)
    predicted = loss_formula(K2_sim, r, drift)
    g = 1 - drift
    assert abs(s["rate"] / predicted - 1) < 0.03
    assert abs(s["force"] * g / s["heat"] - 1) < 0.03
    assert abs(s["force"] / (2 * s["rate"] * s["energy"]) - 1) < 0.04
    assert abs(s["phase"] - np.sign(g)) < 0.01
    assert abs(s["screen"] * np.sqrt(1 + (r / g)**2) - 1) < 0.03
    sim_report.append((r, drift, s["rate"], predicted, s["phase"]))

# --- Tests by the spatial eigenvalue problem ---
K2_test = 1e-3
for r in (0.2, 1.0, 4.0):
    for drift in (0.0, 0.5, 1.5, 2.0, 4.0):
        for d in (0.0, 0.3):
            f = loss_formula(K2_test, r, drift, d)
            assert abs(exact_loss(K2_test, r, drift, d) / f - 1) < 0.01
        back = -wave_number(K2_test, r, drift, guess=-1.0).imag
        assert abs(back / loss_formula(K2_test, r, -drift) - 1) < 0.01
    assert abs(exact_loss(K2_test, r, 1.0)) < 1e-10   # threshold
assert abs(best_ratio(K2_test) - 1) < 5e-3
assert abs(best_ratio(K2_test, drift=1.5) - 0.5) < 5e-3
assert abs(best_ratio(K2_test, d=0.5) - np.sqrt(1.25)) < 5e-3
# Fixed conductivity, rising frequency, no diffusion:
# loss per length only rises.
rising = [exact_loss(K2_test, 1 / f) * f for f in (0.3, 1, 3, 10, 30)]
assert np.all(np.diff(rising) > 0)
assert abs(rising[-1] / (K2_test / 2) - 1) < 0.01
# Growth is downstream: follow the forward root to real frequency.
path = []
k = 1 + 3j
for s in np.linspace(3, 0, 301):
    k = wave_number(K2_test, 1.0, 2.0, w=1 + 1j * s, guess=k)
    path.append(k)
assert path[0].imag > 0 and path[-1].imag < 0
assert abs(path[-1] - wave_number(K2_test, 1.0, 2.0)) < 1e-9

# --- Worked example: GaN, c axis, rough typical constants ---
q, kB, hbar = const.e, const.k, const.hbar
c33, e33, eps_rel, density = 400e9, 0.7, 10.0, 6150.0
mobility, temperature, frequency = 0.05, 300.0, 1e9
length, mass_ratio = 0.4e-3, 0.2
eps = eps_rel * const.epsilon_0
K2 = e33**2 / (c33 * eps)
v0 = np.sqrt(c33 / density)
w = 2 * np.pi * frequency
k0 = w / v0
sigma = eps * w
n_el = sigma / (q * mobility)
per_mm = k0 * 1e-3
dB = 20 / np.log(10)
drift = 2.0
E0 = drift * v0 / mobility

print("INPUTS (GaN, rough typical values)")
print(f"c33 {c33/1e9:.0f} GPa; e33 {e33:.2f} C/m2; eps_r {eps_rel:.1f}")
print(f"mass density {density:.0f} kg/m3; T {temperature:.0f} K")
print(f"mobility {mobility*1e4:.0f} cm2/Vs; mass {mass_ratio:.2f} m_e")
print(f"frequency {frequency/1e9:.1f} GHz; slab {length*1e3:.2f} mm")
print("DERIVED")
print(f"K2 {K2:.5f}; v0 {v0:.0f} m/s; v0/frequency {v0/frequency*1e6:.2f} um")
print(f"sigma = eps*w: {sigma/100:.3e} S/cm; n {n_el*1e-6:.2e} cm^-3")
print(f"exact best sigma/(eps*w) without drift or diffusion {best_ratio(K2):.4f}")
peak = loss_formula(K2, 1)
print(f"peak loss, formula {peak*per_mm:.3f} /mm = "
      f"{peak*per_mm*dB:.2f} dB/mm")
print("LOSS AGAINST CONDUCTIVITY, no drift or diffusion (exact; formula; field)")
for r in (0.1, 0.3, 1, 3, 10):
    print(f"sigma/(eps*w) {r:4.1f}: {exact_loss(K2, r)*per_mm*dB:6.2f}; "
          f"{loss_formula(K2, r)*per_mm*dB:6.2f} dB/mm; "
          f"E/E_open {1/np.sqrt(1+r*r):.3f}")
print("LOSS AGAINST FREQUENCY, fixed sigma, no drift or diffusion")
for f in (0.25, 1, 4):
    a = exact_loss(K2, 1 / f)
    print(f"{f*frequency/1e9:.2f} GHz: {a*f*per_mm*dB:.2f} dB/mm; "
          f"{a*2*np.pi*dB:.4f} dB per wavelength")
print("LOSS AGAINST DRIFT, sigma = eps*w, no diffusion (exact; formula)")
for m in (0, 0.5, 1, 1.5, 2, 3):
    print(f"v_d/v0 {m:.1f}: {exact_loss(K2, 1, m)*per_mm*dB+0.0:7.2f}; "
          f"{loss_formula(K2, 1, m)*per_mm*dB+0.0:7.2f} dB/mm")
print(f"threshold field, axial longitudinal wave {v0/mobility/1e5:.3f} kV/cm")
print(f"at v_d = {drift:.0f} v0: field {E0/1e5:.3f} kV/cm; "
      f"v_d {drift*v0*100:.2e} cm/s; voltage {E0*length:.0f} V")
print("SIMULATION, K2 = %.3f (loss rate/w; formula; phase)" % K2_sim)
for r, m, rate, pred, phase in sim_report:
    print(f"r {r:.1f}, v_d/v0 {m:.1f}: {rate:.6f}; {pred:.6f}; "
          f"corr(rho,E) {phase:.3f}")

print("NEGLECTED EFFECTS at v_d = 2 v0 (rough sizes)")
D = mobility * kB * temperature / q
d = w * D / v0**2
gain = -exact_loss(K2, 1, drift) * per_mm * dB
gain_diff = -exact_loss(K2, 1, drift, d) * per_mm * dB
print(f"diffusion w*D/v0^2 {d:.3f}: gain {gain:.2f} -> "
      f"{gain_diff:.2f} dB/mm")
Qf = 1e13
lattice = w / (2 * (Qf / frequency) * v0) * 1e-3 * dB
print(f"lattice loss (Q*f {Qf:.0e} Hz) {lattice:.2f} dB/mm")
mobile = 0.7
print(f"only {mobile:.1f} of space charge mobile: gain "
      f"{-exact_loss(K2, 1, mobile*drift)*per_mm*dB:.2f} dB/mm")
hot = 400.0
factor = (temperature / hot)**1.5
print(f"{hot:.0f} K, mobility x {factor:.2f}, same n and field: gain "
      f"{-exact_loss(K2, factor, factor*drift)*per_mm*dB:.2f} dB/mm")
back = -wave_number(K2, 1, drift, d, guess=-1).imag * per_mm * dB
net = (gain_diff - lattice) * length * 1e3
round_trip = net - (back + lattice) * length * 1e3
print(f"slab: one-way net gain {net:.2f} dB; backward loss "
      f"{back:.2f} dB/mm; round trip {round_trip:.2f} dB")
power = sigma * E0**2
kappa = 200.0
print(f"dc heat {power*1e-6:.2e} W/cm3; mid-slab rise, both faces "
      f"cooled ({kappa:.0f} W/mK) {power*length**2/(8*kappa):.1f} K")
tau_E = 0.2e-12
print(f"electron heating (energy time {tau_E*1e12:.1f} ps) "
      f"{q*mobility*E0**2*tau_E/(1.5*kB):.1f} K")
E_break = 3e8
print(f"field/breakdown field ({E_break/1e8:.0f} MV/cm) {E0/E_break:.1e}")
mass = mass_ratio * const.m_e
Nc = 2 * (mass * kB * temperature / (2 * np.pi * hbar**2))**1.5
tau = mobility * mass / q
path_len = np.sqrt(kB * temperature / mass) * tau
print(f"n/Nc {n_el/Nc:.1e}; k*mean free path {k0*path_len:.1e}; "
      f"w*tau {w*tau:.1e}")
deformation = 8.0
print(f"deformation potential ({deformation:.0f} eV)/piezo field "
      f"{deformation*k0/(e33/eps):.1e}")
strain_max = np.sqrt(2) * q * n_el / (k0 * e33)
intensity = 0.5 * c33 * strain_max**2 * v0
print(f"linear theory predicts full bunching at strain {strain_max:.1e}, "
      f"intensity {intensity*1e-4:.0f} W/cm2")
print("OK")
```

Printed output:

```
INPUTS (GaN, rough typical values)
c33 400 GPa; e33 0.70 C/m2; eps_r 10.0
mass density 6150 kg/m3; T 300 K
mobility 500 cm2/Vs; mass 0.20 m_e
frequency 1.0 GHz; slab 0.40 mm
DERIVED
K2 0.01384; v0 8065 m/s; v0/frequency 8.06 um
sigma = eps*w: 5.563e-03 S/cm; n 6.94e+13 cm^-3
exact best sigma/(eps*w) without drift or diffusion 1.0104
peak loss, formula 2.695 /mm = 23.41 dB/mm
LOSS AGAINST CONDUCTIVITY, no drift or diffusion (exact; formula; field)
sigma/(eps*w)  0.1:   4.54;   4.63 dB/mm; E/E_open 0.995
sigma/(eps*w)  0.3:  12.64;  12.88 dB/mm; E/E_open 0.958
sigma/(eps*w)  1.0:  23.16;  23.41 dB/mm; E/E_open 0.707
sigma/(eps*w)  3.0:  14.01;  14.04 dB/mm; E/E_open 0.316
sigma/(eps*w) 10.0:   4.63;   4.63 dB/mm; E/E_open 0.100
LOSS AGAINST FREQUENCY, fixed sigma, no drift or diffusion
0.25 GHz: 2.75 dB/mm; 0.0887 dB per wavelength
1.00 GHz: 23.16 dB/mm; 0.1868 dB per wavelength
4.00 GHz: 43.21 dB/mm; 0.0871 dB per wavelength
LOSS AGAINST DRIFT, sigma = eps*w, no diffusion (exact; formula)
v_d/v0 0.0:   23.16;   23.41 dB/mm
v_d/v0 0.5:   18.70;   18.72 dB/mm
v_d/v0 1.0:    0.00;    0.00 dB/mm
v_d/v0 1.5:  -18.48;  -18.72 dB/mm
v_d/v0 2.0:  -23.01;  -23.41 dB/mm
v_d/v0 3.0:  -18.45;  -18.72 dB/mm
threshold field, axial longitudinal wave 1.613 kV/cm
at v_d = 2 v0: field 3.226 kV/cm; v_d 1.61e+06 cm/s; voltage 129 V
SIMULATION, K2 = 0.005 (loss rate/w; formula; phase)
r 1.0, v_d/v0 0.0: 0.001250; 0.001250; corr(rho,E) 1.000
r 3.0, v_d/v0 0.0: 0.000750; 0.000750; corr(rho,E) 1.000
r 1.0, v_d/v0 2.0: -0.001247; -0.001250; corr(rho,E) -1.000
r 0.5, v_d/v0 1.5: -0.001245; -0.001250; corr(rho,E) -1.000
NEGLECTED EFFECTS at v_d = 2 v0 (rough sizes)
diffusion w*D/v0^2 0.125: gain 23.01 -> 20.33 dB/mm
lattice loss (Q*f 1e+13 Hz) 0.34 dB/mm
only 0.7 of space charge mobile: gain 15.96 dB/mm
400 K, mobility x 0.65, same n and field: gain 17.51 dB/mm
slab: one-way net gain 8.00 dB; backward loss 13.47 dB/mm; round trip 2.47 dB
dc heat 5.79e+04 W/cm3; mid-slab rise, both faces cooled (200 W/mK) 5.8 K
electron heating (energy time 0.2 ps) 8.1 K
field/breakdown field (3 MV/cm) 1.1e-03
n/Nc 3.1e-05; k*mean free path 6.7e-03; w*tau 3.6e-04
deformation potential (8 eV)/piezo field 7.9e-04
linear theory predicts full bunching at strain 2.9e-05, intensity 134 W/cm2
OK
```
